# Threshold and Weak-Coupling Asymptotics of Excitons in Time-Dependent HSE06

## Result

In Hartree atomic units, let an electron and a hole with parabolic bands and reduced mass $\mu$ attract through

$$V(r)=-\frac{a\,\mathrm{erfc}(\omega r)}{r}.$$

They bind if and only if

$$\lambda\equiv\frac{\mu a}{\omega}>\lambda_c=1.4244 .$$

For HSE06, $a=0.25$ and $\omega=0.11$ per bohr, so binding needs $\mu>0.627$ electron masses (0.603 with the setting $\omega=0.2$ per ångström, or 0.106 per bohr, common in plane-wave codes). A GaAs-like pair has $\mu\approx0.059$ and $\lambda\approx0.134$, a factor 10.6 below threshold. Within the effective-mass equation, time-dependent HSE06 therefore gives no bound Wannier exciton for such masses. This does not exclude a cell-sized state formed from flat bands, which that equation does not describe.

## Where the attraction comes from

The nonlocal exchange operator of the hybrid has the kernel $-a\,w(\mathbf r-\mathbf r')\rho(\mathbf r,\mathbf r')$, with $w(r)=\mathrm{erfc}(\omega r)/r$ and $\rho$ the density matrix for one spin. A perturbation mixes conduction orbitals $\phi_{c'}$ into valence orbitals $\phi_{v'}$ and changes $\rho$ by terms $\phi_{c'}(\mathbf r)\phi_{v'}^*(\mathbf r')$. The matrix element of the changed operator between $\phi_c$ and $\phi_v$ is

$$-a\iint \phi_c^*(\mathbf r)\phi_{c'}(\mathbf r)\,w(\mathbf r-\mathbf r')\,\phi_{v'}^*(\mathbf r')\phi_v(\mathbf r')\,d^3r\,d^3r'.$$

The first pair of orbitals is an electron density and the second a hole density. For envelopes that vary slowly over a cell, and with both densities smoothed over each cell, this is the attraction $V(|\mathbf r_e-\mathbf r_h|)$. The smoothing is an approximation, since $w$ itself varies within a cell.

The semilocal kernel acts instead on transition densities $\phi_c^*\phi_v$, where electron and hole share a position. It gives a contact term, set aside until the last section. Neither term has a $1/r$ tail.

## One parameter

For relative motion in an s state, write $\psi=u/r$:

$$-\frac{1}{2\mu}\frac{d^2u}{dr^2}-\frac{a\,\mathrm{erfc}(\omega r)}{r}u=Eu .$$

Put $x=\omega r$. The derivative term gains $\omega^2$ and the potential gains $\omega$. Multiplying by $\mu/\omega^2$ and setting $E=(\omega^2/\mu)e$ gives

$$-\tfrac12u''-\lambda W(x)u=eu,\qquad W(x)=\frac{\mathrm{erfc}(x)}{x}.$$

States with angular momentum have an added positive centrifugal term, so the first state to bind is an s state. The expectation value of $-\lambda W$ falls as $\lambda$ grows, so a state once bound stays bound. There is thus a single threshold.

## The threshold

At $e=0$,

$$u''=-2\lambda W u,\qquad u(0)=0,\quad u'(0)=1. \tag{1}$$

Outside the attraction $u$ is a straight line. If it rises and $u$ has no zero at $x>0$, there is no bound state; if it has turned downward, it crosses zero and a bound state exists. The threshold is the first $\lambda$ with $u'(\infty)=0$. Numerical integration gives $\lambda_c=1.42439$.

Two bounds enclose this value. Integrating (1) once gives

$$u'(\infty)=1-2\lambda\int_0^\infty W u\,dx. \tag{2}$$

While $u>0$ the curve is concave, so $u\le x$. Integration by parts gives $\int_0^\infty\mathrm{erfc}(x)\,dx=\frac{2}{\sqrt\pi}\int_0^\infty xe^{-x^2}dx=1/\sqrt\pi$. Hence the slope stays above $1-2\lambda/\sqrt\pi$, and binding requires $\lambda>\sqrt\pi/2=0.886$.

For the upper bound take $u=1-e^{-\beta x}$, multiplied by a very slow decay whose kinetic cost can be made as small as desired. The kinetic energy is $\frac12\int_0^\infty\beta^2e^{-2\beta x}dx=\beta/4$. The total energy is negative once $\lambda>\beta/(4J)$, with $J=\int_0^\infty W(1-e^{-\beta x})^2dx$. The best exponent, $\beta=3.14$, gives $\lambda_c\le1.42502$.

A separate calculation in momentum space uses the kinetic operator $T$. At zero energy $T\phi=|V|\phi$; with $\phi=T^{-1/2}y$ this becomes

$$T^{-1/2}|V|T^{-1/2}y=y .$$

Let $\eta$ be the largest eigenvalue of the operator on the left. It is proportional to the coupling and equals 1 at threshold, so $\eta=\lambda/\lambda_c$. Diagonalization again gives $\lambda_c=1.42439$.

## Just above threshold, with the first correction

Let $e=-\kappa^2/2$ and $\delta=\lambda-\lambda_c$. Normalize the bound function so that $u\to e^{-\kappa x}$ outside, and the threshold function so that $u_0\to1$. They obey

$$u''=(\kappa^2-2\lambda W)u,\qquad u_0''=-2\lambda_cWu_0 .$$

Multiply the first by $u_0$, the second by $u$, subtract and integrate. The left side is $[u_0u'-uu_0']_0^\infty=0$, because both functions vanish at the origin and $u$ decays at infinity. Therefore

$$\kappa^2\int_0^\infty uu_0\,dx=2\delta\int_0^\infty Wuu_0\,dx. \tag{3}$$

For small $\kappa$ the left integral is dominated by the long tail, $\int_0^\infty e^{-\kappa x}dx=1/\kappa$. On the right $u\approx u_0$. Hence

$$\kappa\simeq C\delta,\qquad C=2\int_0^\infty Wu_0^2\,dx=1.142 .$$

The same slope, 1.142, follows from bound states computed at small $\kappa$. The binding energy is

$$E_b=\frac{\omega^2\kappa^2}{2\mu}\simeq\frac{\omega^2C^2}{2\mu}(\lambda-\lambda_c)^2 ,$$

so it starts quadratically, with a state of size $1/(\kappa\omega)$ that diverges at threshold.

For the next order write $u=u_0+\kappa u_1+\dots$ inside the attraction and $\delta=\kappa/C+b\kappa^2+\dots$. Define

$$R=\int_0^\infty(1-u_0^2)\,dx,\qquad P=\int_0^\infty Wu_0u_1\,dx .$$

The left side of (3) is $\kappa-R\kappa^2$, since $\int(uu_0-e^{-\kappa x})dx\to-R$. The right side is

$$2\left(\frac{\kappa}{C}+b\kappa^2\right)\left(\frac C2+\kappa P\right)=\kappa+\kappa^2\left(bC+\frac{2P}{C}\right)+\dots$$

Equating the $\kappa^2$ terms gives $b=-(R+2P/C)/C$. Solving $\delta=\kappa/C+b\kappa^2$ for $\kappa$, with $\kappa\approx C\delta$ in the small term,

$$\kappa=C\delta-bC^3\delta^2+\dots=C\delta+C^2\left(R+\frac{2P}{C}\right)\delta^2+\dots \tag{4}$$

The Hulthén shape $W=1/(e^x-1)$ checks this formula. Its bound function $u=e^{-\kappa x}(1-e^{-x})$ solves the equation when $(\kappa+1)^2=\kappa^2+2\lambda$, that is $\kappa=\lambda-\frac12$, with no quadratic term. Here $u_0=1-e^{-x}$ and $u_1=-xu_0$, so $C=1$, $R=\frac32$ and $P=-\int_0^\infty xe^{-x}(1-e^{-x})dx=-\frac34$. The bracket in (4) vanishes, as it must.

For the HSE06 attraction, a heavy pair with $\mu=1$ shows how large all the corrections together are. It has $\lambda=2.2727$ and $\delta=0.848$. The leading law gives $\kappa=1.1423\times0.8483=0.969$; the computed value is 0.933. For this shape $R=0.439$ and $P=-0.282$, so the quadratic coefficient in (4) is $-0.072$; including it gives 0.917, which overshoots, so higher orders matter at this $\delta$. The leading law is thus 4% too large in $\kappa$ and 8% too large in binding energy, relative to the computed 143 meV. The size $1/(\kappa\omega)=0.481/0.933=0.52$ nm is that of a lattice cell, so this pair is a check on the equation and not a realistic Wannier exciton.

## Far below threshold, with the first correction

GaAs-like masses belong to the limit $\lambda\ll1$. There the attraction still raises the probability of finding electron and hole together, and with it the absorption at the gap. Since $\psi(0)\propto u'(0)$ and $\psi\to u'(\infty)$ far away, the enhancement over a free pair is

$$S=\left[\frac{u'(0)}{u'(\infty)}\right]^2=\frac1{[u'(\infty)]^2}.$$

Integrating (1) twice gives $u(x)=x-2\lambda\int_0^x(x-t)W(t)u(t)\,dt$. To first order, replace $u(t)$ by $t$, so that $W(t)t=\mathrm{erfc}(t)$. Inserting the result in (2),

$$u'(\infty)=1-\frac{2\lambda}{\sqrt\pi}+4\lambda^2D+O(\lambda^3),$$

$$D=\int_0^\infty dx\,\frac{\mathrm{erfc}(x)}{x}\int_0^x(x-t)\,\mathrm{erfc}(t)\,dt .$$

The part of $D$ with $x$ in the bracket is half the square of $\int\mathrm{erfc}$, namely $1/(2\pi)$. For the part with $t$, use

$$\int_0^xt\,\mathrm{erfc}(t)dt=\frac{x^2}{2}\mathrm{erfc}(x)+\frac14\mathrm{erf}(x)-\frac{xe^{-x^2}}{2\sqrt\pi},$$

which differentiation confirms. Three integrals are then needed.

- $\int_0^\infty e^{-x^2}\mathrm{erfc}(x)\,dx=\sqrt\pi/4$, because $e^{-x^2}$ is $-\frac{\sqrt\pi}{2}$ times the derivative of $\mathrm{erfc}$.
- $\int_0^\infty x\,\mathrm{erfc}^2dx=\frac{2}{\sqrt\pi}\int_0^\infty x^2e^{-x^2}\mathrm{erfc}\,dx$ by parts. A second integration by parts turns the last integral into $\frac12\left[\frac{\sqrt\pi}4-\frac{2}{\sqrt\pi}\cdot\frac14\right]$. The result is $\frac14-\frac1{2\pi}$.
- For $\int_0^\infty\mathrm{erf}\,\mathrm{erfc}\,dx/x$, write both functions as Gaussian integrals over $s<x<t$ and integrate over $x$ first. This gives $\frac4\pi\iint_{s<t}\ln(t/s)e^{-s^2-t^2}ds\,dt$. In polar coordinates with $\tan\theta=s/t$ it is $\frac2\pi\int_0^{\pi/4}(-\ln\tan\theta)d\theta=2G/\pi$, where $G=0.91597$ is Catalan's constant.

The part with $t$ is therefore

$$\frac12\left(\frac14-\frac1{2\pi}\right)+\frac{G}{2\pi}-\frac18=\frac{2G-1}{4\pi},$$

and $D=\frac{1}{2\pi}-\frac{2G-1}{4\pi}=\frac{3-2G}{4\pi}$. Thus

$$S=\left[1-\frac{2\lambda}{\sqrt\pi}+\frac{3-2G}{\pi}\lambda^2+O(\lambda^3)\right]^{-2}. \tag{5}$$

At $\lambda=0.1343$ the terms are $1-0.1515+0.0067$. The first two give $S=1.389$, all three give 1.367, and the numerical solution gives 1.368. These values assume parabolic bands and are not an estimate for real GaAs: with the saturating bands of the last section the enhancement is about 4 from exchange alone and about 10 with the contact term, and it depends strongly on the zone edge: a change of 10% in the zone radius spreads these values over 3.4 to 5.4 and 6 to 23. The truncated series cannot locate the threshold: the quadratic in (5) has no real zero.

## A GaAs-like pair

Take rough values: electron mass 0.067, heavy-hole mass 0.5, dielectric constant 13 and lattice constant 0.565 nm. Then

$$\mu=\frac{0.067\times0.5}{0.567}=0.0591,\qquad \lambda=\frac{0.0591\times0.25}{0.11}=0.134 .$$

With $\omega$ fixed, binding would need $a=2.65$, more than full exchange. With $a$ fixed, it would need a range $1/\omega$ of 5.1 nm in place of 0.48 nm.

The hole mass hardly matters. Hole kinetic energy is non-negative for any mass, anisotropy or warping of a parabolic valence band, so dropping it can only help binding. That leaves $\mu=0.067$ and $\lambda=0.152$, still far below $\lambda_c$.

The missing tail is what separates this from the ordinary exciton. In a sphere of radius 291 nm, the lowest level with the HSE06 attraction is $+0.075$ meV, which equals the confinement energy $\pi^2/(2\mu R^2)$ of a free pair to the digits shown. With the screened Coulomb attraction $-1/(13r)$ it is $-4.76$ meV, in agreement with $\mu/(2\cdot13^2)$ hartree. Real GaAs does have an exciton bound by a few meV, seen at low temperature; at 300 K the thermal energy is 25.9 meV. The absence of binding found in the effective-mass equation is thus a property of the HSE06 kernel, not of GaAs.

## How far the conclusion reaches

The assumption most strained is the parabolic band. The attraction acts over wave vectors of order $\omega$ and, through a slowly falling tail, well beyond. Already at $\omega$ the parabolic pair energy is $\omega^2/2\mu=2.8$ eV, above the gap itself. Real bands flatten, which favours binding. A rough model lets the pair energy saturate,

$$\frac1T=\frac{2\mu}{k^2}+\frac1{T_{\rm cap}},$$

inside a sphere with the volume of the Brillouin zone. With $T_{\rm cap}=3.5$ eV, a rough scale for the main interband absorption above the gap, $\eta$ rises from 0.094 to 0.42.

The contact term is sized by the local exchange kernel at the mean valence density, $f_x=-3.71$ hartree bohr³. Exchange couples only like spins, and the like-spin kernel is $2f_x$; this is what the pair feels, in a singlet and a triplet alike. Spread over one cell, $2|f_x|$ amounts to 0.66 eV. This keeps full local exchange and omits correlation, Hartree repulsion and the shapes of the Bloch functions, so it is an estimate and not a bound. In a singlet the omitted Hartree term adds $2\cdot4\pi/G^2$ to $2f_x$ for each reciprocal-lattice vector $G\neq0$. On the (111), (200) and (220) shells $4\pi/G^2$ is 12.1, 9.1 and 4.5 hartree bohr³, larger than $|f_x|$, so the net local term may well be repulsive, and counting it as an attraction leans toward binding. With both effects $\eta=0.63$: still unbound in this rough model, but the margin has shrunk from a factor 10.6 to about 1.6, and it shifts with the chosen cap and zone radius: a radius 10% smaller or larger gives $\eta=0.53$ or $0.74$.

In this model, with the contact term included, binding sets in when $T_{\rm cap}$ falls below about 2.1 eV (1.7 to 2.5 eV for a 10% change in zone radius); with exchange alone it sets in below 1.3 eV. Along some directions the real GaAs pair energy levels off at roughly 1.5 eV above the gap, so a single isotropic cap does not settle the matter for the full crystal. A state bound in that way would draw on wave vectors across the zone, where neither parabolic bands nor slowly varying envelopes can be assumed. Whether it occurs must be decided with the real bands and the full kernel. The numerical output follows.

## Computed values

```
Hulthen threshold from the same solver (exact 1/2): 0.5000000
critical lambda_c, zero-energy equation: 1.424390
critical lambda_c, momentum space: 1.424390
Bargmann lower bound on lambda_c: 0.886227
trial-function upper bound on lambda_c: 1.425018
best trial exponent beta: 3.1376
threshold slope C from integral: 1.1423
threshold slope C from bound states: 1.1423
HSE06 exchange fraction a: 0.250
HSE06 omega: 0.110 1/bohr
HSE06 range 1/omega: 0.481 nm
critical reduced mass for HSE06: 0.6267 m0
input electron mass (rough): 0.067 m0
input heavy-hole mass (rough): 0.50 m0
input dielectric constant (rough): 13.0
input lattice constant (rough): 0.565 nm
reduced mass: 0.0591 m0
lambda for the example: 0.1343
lambda_c / lambda: 10.61
lambda with infinite hole mass: 0.1523
exchange fraction a needed to bind: 2.652
omega needed to bind at a=0.25: 0.01037 1/bohr
range 1/omega needed to bind: 5.10 nm
gap enhancement S, radial equation: 1.3678
gap enhancement S, momentum space: 1.3678
box radius: 291.1 nm
lowest box level, HSE06 attraction: 0.0751 meV
lowest box level, screened Coulomb: -4.7566 meV
Coulomb exciton binding, formula: 4.7566 meV
Coulomb exciton radius: 11.64 nm
thermal energy at 300 K: 25.85 meV
control pair reduced mass: 1.0 m0
control pair lambda: 2.2727
control pair kappa: 0.9332
control pair binding, shooting: 143.36 meV
control pair binding, box: 143.34 meV
parabolic pair energy at k=omega: 2.786 eV
primitive cell volume: 304.3 bohr^3
zone sphere radius: 0.5795 1/bohr
mean valence density: 0.02629 1/bohr^3
local exchange kernel f_x: -3.712 hartree bohr^3
contact energy 2|f_x|/cell: 0.664 eV
input pair-energy cap (rough): 3.50 eV
eta, saturating bands, exchange only: 0.4203
eta, saturating bands, contact only: 0.2155
eta, saturating bands, both: 0.6276
shift of eta from 100 to 200 mesh points: 7.8e-16
critical cap, exchange only: 1.307 eV
critical cap, exchange and contact: 2.056 eV
```
